**Wafer charging under a conducting water film**

The program tests the steady centre potential $V_0=I/(4\pi\sigma h)$ of an insulating wafer, where $I$ is the fixed charging current, $\sigma$ the water conductivity and $h$ the film thickness, with the film grounded at its rim. It asserts agreement with a finite-volume solution resolved in radius and depth, with and without a conducting wall layer. A radial solution tests the charging transient and the cancellation of thickness in a film that thins outward. Quadrature over the Poisson–Boltzmann charge tests the streaming current, and a charge balance including carbonate tests the conductivity. For the silica example, 1 mmol/L of free CO2 changes the potential from about −215 V to −1.4 V at fixed current. The output also shows that, in a film of uniform thickness, a wall conductance of 1 nS would cut the reduction factor from 152 to 34. For thin oxide on grounded silicon, the stored charge needed in pure water far exceeds the diffuse charge available, so the fixed-current law does not carry over.

## Numerical check

```python
"""
Result under test: a fixed charging current I, spread evenly over a wafer of
radius R and leaking through a water film (conductivity sigma, thickness h)
to a grounded rim, gives the steady centre potential
    V0 = I / (4 pi sigma h),
so dissolved CO2, which raises sigma, lowers |V0|.
The current is the streaming current of a spinning film, with zeta the wall
potential of silica (negative). SI units inside; eps is absolute permittivity.
Material data are rough typical values at 25 C.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import jn_zeros, j1

pi = np.pi
faraday = const.N_A * const.e
temperature = 298.15
thermal_voltage = const.k * temperature / const.e

# Wafer, film and water
R, h = 0.150, 50e-6
rpm = 500.0
omega = 2 * pi * rpm / 60
density, viscosity = 1000.0, 0.9e-3
eps_r_water = 78.0
eps = eps_r_water * const.epsilon_0
zeta = -0.050
wafer_thickness, eps_r_silica, air_gap = 0.775e-3, 3.8, 3e-3

# Ionic data: molar conductivities in S m^2/mol, equilibria in mol/L
lam_H, lam_HCO3, lam_OH = 350e-4, 45e-4, 200e-4
K1, K2, Kw = 4.5e-7, 4.7e-11, 1e-14
free_co2 = 1e-3


def water(co2):
    """Return hydrogen-ion concentration (mol/L) and conductivity (S/m)."""
    H = np.sqrt(Kw + K1 * co2)
    s = 1e3 * (lam_H * H + lam_HCO3 * K1 * co2 / H + lam_OH * Kw / H)
    return H, s


def water_full(co2):
    """Same from the complete charge balance, with carbonate included."""
    def balance(logH):
        H = 10.0**logH
        return H - K1 * co2 / H - 2 * K1 * K2 * co2 / H**2 - Kw / H
    H = 10.0**brentq(balance, -9, -2, xtol=1e-13)
    lam_CO3 = 140e-4  # rough, per mole of doubly charged carbonate
    s = 1e3 * (lam_H * H + lam_HCO3 * K1 * co2 / H + lam_OH * Kw / H
               + lam_CO3 * K1 * K2 * co2 / H**2)
    return H, s


for co2 in (0.0, 1e-6, 1e-5, 1e-4, 1e-3):
    assert np.allclose(water(co2), water_full(co2), rtol=2e-3)
root_law = water_full(4 * free_co2)[1] / water_full(free_co2)[1]
assert abs(root_law - 2) < 0.01

H_pure, s_pure = water(0.0)
H_carb, s_carb = water(free_co2)

# Spinning-film flow at the rim, solved by finite differences
drive = density * omega**2 * R / viscosity
n = 200
dz = h / n
A = (np.diag(-2 * np.ones(n)) + np.diag(np.ones(n - 1), 1)
     + np.diag(np.ones(n - 1), -1))
A[-1, -2] = 2.0
u = np.concatenate(([0.0], np.linalg.solve(A, -drive * dz**2 * np.ones(n))))
shear = drive * h
assert abs((4 * u[1] - u[2]) / (2 * dz) / shear - 1) < 1e-6
mean_speed = drive * h**2 / 3
mean_numeric = (np.sum(u) - 0.5 * (u[0] + u[-1])) * dz / h
assert abs(mean_numeric / mean_speed - 1) < 1e-3

# Charging current: charge left behind by the outward streaming current
K_rim = -eps * zeta * shear
I = -2 * pi * R * K_rim


def double_layer(H, anion_lambda):
    """Debye length, streaming error, diffuse charge, wall conductance."""
    c = 1e3 * H
    debye = np.sqrt(eps * thermal_voltage / (2 * faraday * c))
    g = np.tanh(zeta / (4 * thermal_voltage))

    def psi(x):
        return 4 * thermal_voltage * np.arctanh(g * np.exp(-x))

    def rho(x):
        return -2 * faraday * c * np.sinh(psi(x) / thermal_voltage)

    # The profile must satisfy the Poisson equation with its own charge
    d = 1e-3
    curvature = (psi(0.7 + d) - 2 * psi(0.7) + psi(0.7 - d)) / (d * debye)**2
    assert abs(-eps * curvature / rho(0.7) - 1) < 1e-4

    def integral(f):
        return debye * quad(f, 0, 40, epsabs=0, epsrel=1e-9, limit=300)[0]

    stream = integral(lambda x: rho(x) * drive
                      * (h * x * debye - 0.5 * (x * debye)**2))
    charge = integral(rho)
    migration = integral(lambda x: c * (
        lam_H * np.expm1(-psi(x) / thermal_voltage)
        + anion_lambda * np.expm1(psi(x) / thermal_voltage)))
    osmosis = integral(lambda x: rho(x) * eps * (psi(x) - zeta) / viscosity)
    return debye, stream / K_rim - 1, charge, migration + osmosis


debye_p, err_p, charge_p, Ks_p = double_layer(H_pure, lam_OH)
debye_c, err_c, charge_c, Ks_c = double_layer(H_carb, lam_HCO3)
assert abs(err_p) < 0.03 and abs(err_c) < 0.003


def V_steady(s, wall=0.0):
    return I / (4 * pi * (s * h + wall))


def film_2d(s, wall=0.0, nr=80, nz=10):
    """Centre potential from a film resolved in radius and depth.
    Current enters at the wafer face; 'wall' is extra sheet conductance
    placed in the lowest layer."""
    dr, dzz = R / nr, h / nz
    layer = np.full(nz, s)
    layer[0] += wall / dzz
    rows, cols, vals = [], [], []
    source = np.zeros(nr * nz)

    def link(a, b, g):
        rows.extend((a, b, a, b))
        cols.extend((a, b, b, a))
        vals.extend((g, g, -g, -g))

    for i in range(nr):
        area = pi * dr**2 * ((i + 1)**2 - i**2)
        source[i * nz] = I * area / (pi * R**2)
        for k in range(nz):
            a = i * nz + k
            g = 2 * pi * (i + 1) * dr * layer[k] * dzz / dr
            if i < nr - 1:
                link(a, a + nz, g)
            else:
                rows.append(a)
                cols.append(a)
                vals.append(2 * g)
            if k < nz - 1:
                link(a, a + 1,
                     2 * area / dzz / (1 / layer[k] + 1 / layer[k + 1]))
    M = coo_matrix((vals, (rows, cols)), shape=(nr * nz, nr * nz)).tocsc()
    return spsolve(M, source)[:nz].mean()


wall_allowance = 1e-9  # S, rough generous value for a silica surface
for s in (s_pure, s_carb):
    for wall in (0.0, wall_allowance):
        assert abs(film_2d(s, wall) / V_steady(s, wall) - 1) < 2e-3


def radial_matrix(sheet, nr=200):
    """Conductance matrix, cell areas and outer face radii of the disc."""
    dr = R / nr
    face = dr * np.arange(1, nr + 1)
    g = 2 * pi * face * sheet(face) / dr
    g[-1] *= 2
    M = np.diag(g)
    M[1:, 1:] += np.diag(g[:-1])
    M -= np.diag(g[:-1], 1) + np.diag(g[:-1], -1)
    area = pi * np.diff(np.concatenate(([0.0], face))**2)
    return M, area, face


# Film thinning outward: thickness must cancel from the potential
def thickness(r):
    return h * (R / np.maximum(r, 0.02))**(2 / 3)


M, area, face = radial_matrix(lambda r: s_pure * thickness(r))
convected = (-2 * pi * face**2 * eps * zeta * density * omega**2
             * thickness(face) / viscosity)
left_behind = -np.diff(np.concatenate(([0.0], convected)))
V_thinning = np.linalg.solve(M, left_behind)[0]
V_no_h = eps * zeta * density * omega**2 * R**2 / (2 * viscosity * s_pure)
assert abs(V_thinning / V_no_h - 1) < 1e-3
assert abs(V_steady(s_pure) / V_no_h - 1) < 1e-10

# Charging transient
C_area = 1 / (wafer_thickness / (eps_r_silica * const.epsilon_0)
              + air_gap / const.epsilon_0)
alpha = jn_zeros(0, 60)


def tau(s, C):
    return C * R**2 / (alpha[0]**2 * s * h)


def V_series(t, s, C):
    decay = np.exp(-t * alpha**2 * s * h / (C * R**2))
    return V_steady(s) * (1 - np.sum(8 * decay / (alpha**3 * j1(alpha))))


def V_evolved(t, s, C):
    M, area, _ = radial_matrix(lambda r: s * h + 0 * r)
    root = np.sqrt(C * area)
    rate, vec = np.linalg.eigh(M / np.outer(root, root))
    drive_modes = vec.T @ (I * area / (pi * R**2) / root)
    return (vec @ (-np.expm1(-rate * t) / rate * drive_modes) / root)[0]


for s in (s_pure, s_carb):
    for x in (0.2, 1.0, 3.0):
        t = x * tau(s, C_area)
        difference = V_evolved(t, s, C_area) - V_series(t, s, C_area)
        assert abs(difference / V_steady(s)) < 2e-3
t_early = 0.02 * tau(s_carb, C_area)
for s in (s_pure, s_carb):
    early_law = I * t_early / (pi * R**2 * C_area)
    assert abs(V_evolved(t_early, s, C_area) / early_law - 1) < 0.01

# Main result evaluated again in atomic units
pc = const.physical_constants
au_I = pc["atomic unit of current"][0]
au_V = pc["atomic unit of electric potential"][0]
au_L = pc["atomic unit of length"][0]
s_au = s_pure * au_V * au_L / au_I
V_au = (I / au_I) / (4 * pi * s_au * h / au_L)
assert abs(V_au * au_V / V_steady(s_pure) - 1) < 1e-6

# Sizes of neglected effects
Vp, Vc = V_steady(s_pure), V_steady(s_carb)
Vp_wall = V_steady(s_pure, wall_allowance)
Vc_wall = V_steady(s_carb, wall_allowance)
contact_voltage = 1.0  # V, rough electrode drop at the grounded rim
rim_field = 2 * abs(Vp) / R
wien = const.e**3 * rim_field / (8 * pi * eps * (const.k * temperature)**2)
inertia = mean_speed**2 / (omega * R)**2
displacement = C_area * abs(Vp)
silica_field = displacement / (eps_r_silica * const.epsilon_0)
water_enthalpy, mobility_slope = 56e3, 0.02  # J/mol and 1/K, rough
slope = water_enthalpy / (2 * const.R * temperature**2) + mobility_slope
oxide = 100e-9
C_oxide = 3.9 * const.epsilon_0 / oxide


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Wafer radius", R * 1e3, "mm")
show("Film thickness", h * 1e6, "um")
show("Spin speed", rpm, "rpm")
show("Zeta potential, rough", zeta * 1e3, "mV")
show("Water viscosity, rough", viscosity * 1e3, "mPa s")
show("Water relative permittivity, rough", eps_r_water)
show("Free CO2", free_co2 * 1e3, "mmol/L")
show("First acid constant K1, rough", K1, "mol/L")
show("Molar conductivity H+, rough", lam_H * 1e4, "S cm2/mol")
show("Molar conductivity HCO3-, rough", lam_HCO3 * 1e4, "S cm2/mol")
show("Molar conductivity OH-, rough", lam_OH * 1e4, "S cm2/mol")
show("pH, carbonated", -np.log10(H_carb))
show("Conductivity, pure", s_pure * 1e4, "uS/cm")
show("Conductivity, carbonated", s_carb * 1e4, "uS/cm")
show("Conductivity ratio", s_carb / s_pure)
show("Conductivity gain for 4 times the CO2", root_law)
show("Wall shear rate at rim", shear, "1/s")
show("Mean film speed at rim", mean_speed, "m/s")
show("Water flow at rim", 2 * pi * R * h * mean_speed * 6e4, "L/min")
show("Charging current I", I * 1e9, "nA")
show("Film sheet conductance, pure", s_pure * h * 1e9, "nS")
show("Film sheet conductance, carbonated", s_carb * h * 1e9, "nS")
show("Centre potential, pure", Vp, "V")
show("Same in atomic units", V_au, "hartree/e")
show("Centre potential, carbonated", Vc, "V")
show("2D film solution, pure", film_2d(s_pure), "V")
show("2D film solution, carbonated", film_2d(s_carb), "V")
show("Thinning-film solution, pure", V_thinning, "V")
show("Wafer thickness", wafer_thickness * 1e3, "mm")
show("Air gap below wafer", air_gap * 1e3, "mm")
show("Capacitance per area", C_area * 1e8, "pF/cm2")
show("Charging time, pure", tau(s_pure, C_area) * 1e3, "ms")
show("Charging time, carbonated", tau(s_carb, C_area) * 1e3, "ms")
show("Debye length, pure", debye_p * 1e9, "nm")
show("Debye length, carbonated", debye_c * 1e9, "nm")
show("Streaming-current error, pure", 100 * err_p, "%")
show("Streaming-current error, carbonated", 100 * err_c, "%")
show("Diffuse-layer/film conductance, pure", 100 * Ks_p / (s_pure * h), "%")
show("Diffuse-layer/film conductance, carb.", 100 * Ks_c / (s_carb * h), "%")
show("Wall conductance allowance, rough", wall_allowance * 1e9, "nS")
show("Potential with allowance, pure", Vp_wall, "V")
show("Potential with allowance, carbonated", Vc_wall, "V")
show("Reduction factor with allowance", Vp_wall / Vc_wall)
show("Contact voltage, rough", contact_voltage, "V")
show("Contact voltage / |V0|, carbonated", contact_voltage / abs(Vc))
show("Stored/diffuse charge, pure", 100 * displacement / charge_p, "%")
show("Acceleration along flow / centrifugal, rim", 100 * inertia, "%")
show("Field-enhanced conductivity, pure", 50 * wien, "%")
show("Conductivity slope, pure, rough", 100 * slope, "%/K")
show("Field in silica, pure", silica_field * 1e-8, "MV/cm")
show("Oxide on silicon, thickness", oxide * 1e9, "nm")
show("Oxide case charging time, pure", tau(s_pure, C_oxide), "s")
show("Oxide case charging time, carbonated", tau(s_carb, C_oxide), "s")
show("Oxide charge needed, pure", C_oxide * abs(Vp) * 100, "uC/cm2")
show("Diffuse charge available, pure", charge_p * 100, "uC/cm2")
show("Oxide charge needed, carbonated", C_oxide * abs(Vc) * 100, "uC/cm2")
show("Diffuse charge available, carbonated", charge_c * 100, "uC/cm2")
print("success")
```

Running it gives:

```
Wafer radius: 150 mm
Film thickness: 50 um
Spin speed: 500 rpm
Zeta potential, rough: -50 mV
Water viscosity, rough: 0.9 mPa s
Water relative permittivity, rough: 78
Free CO2: 1 mmol/L
First acid constant K1, rough: 4.5e-07 mol/L
Molar conductivity H+, rough: 350 S cm2/mol
Molar conductivity HCO3-, rough: 45 S cm2/mol
Molar conductivity OH-, rough: 200 S cm2/mol
pH, carbonated: 4.673
Conductivity, pure: 0.055 uS/cm
Conductivity, carbonated: 8.379 uS/cm
Conductivity ratio: 152.4
Conductivity gain for 4 times the CO2: 2
Wall shear rate at rim: 2.285e+04 1/s
Mean film speed at rim: 0.3808 m/s
Water flow at rim: 1.077 L/min
Charging current I: -743.5 nA
Film sheet conductance, pure: 0.275 nS
Film sheet conductance, carbonated: 41.9 nS
Centre potential, pure: -215.2 V
Same in atomic units: -7.907 hartree/e
Centre potential, carbonated: -1.412 V
2D film solution, pure: -215.2 V
2D film solution, carbonated: -1.412 V
Thinning-film solution, pure: -215.2 V
Wafer thickness: 0.775 mm
Air gap below wafer: 3 mm
Capacitance per area: 0.2764 pF/cm2
Charging time, pure: 39.1 ms
Charging time, carbonated: 0.2566 ms
Debye length, pure: 958.9 nm
Debye length, carbonated: 65.84 nm
Streaming-current error, pure: -1.823 %
Streaming-current error, carbonated: -0.1252 %
Diffuse-layer/film conductance, pure: 3.422 %
Diffuse-layer/film conductance, carb.: 0.3914 %
Wall conductance allowance, rough: 1 nS
Potential with allowance, pure: -46.41 V
Potential with allowance, carbonated: -1.379 V
Reduction factor with allowance: 33.64
Contact voltage, rough: 1 V
Contact voltage / |V0|, carbonated: 0.7081
Stored/diffuse charge, pure: 1.417 %
Acceleration along flow / centrifugal, rim: 0.235 %
Field-enhanced conductivity, pure: 0.002006 %
Conductivity slope, pure, rough: 5.788 %/K
Field in silica, pure: 0.0001767 MV/cm
Oxide on silicon, thickness: 100 nm
Oxide case charging time, pure: 4885 s
Oxide case charging time, carbonated: 32.07 s
Oxide charge needed, pure: 7.43 uC/cm2
Diffuse charge available, pure: 0.004197 uC/cm2
Oxide charge needed, carbonated: 0.04877 uC/cm2
Diffuse charge available, carbonated: 0.06113 uC/cm2
success
```
